# Fourth-power oxygen dependence of initial thermal-donor formation in silicon

## 1. The decision that depends on the result

A simulation of a silicon anneal near 450 °C needs a source term for thermal donors, the electrically active centres that form when interstitial oxygen aggregates. One can integrate rate equations for every small cluster, or use the single term $\kappa K_4c^4$. The choice also fixes how a donor rate measured on one wafer is scaled to another with different oxygen content. The single term is justified if the clusters up to four atoms remain close to equilibrium with free oxygen, and if the last step consumes no further oxygen.

The second condition matters. Equilibrium of the tetramer fixes its concentration, $N_4\propto c^4$. It does not by itself fix the order of the donor formation rate, which also depends on how the tetramer becomes a donor.

## 2. Model and conventions

Let $c$ be the concentration of free interstitial oxygen, and $N_n$ that of clusters O$_n$ with $n=2,3,4$. The reactions are

$$
\mathrm{O+O\rightleftharpoons O_2},\quad
\mathrm{O_2+O\rightleftharpoons O_3},\quad
\mathrm{O_3+O\rightleftharpoons O_4},\quad
\mathrm{O_4\to donor}.
$$

The coefficient for forming O$_n$ is $k_n$ and its dissolution rate is $b_n$. Each O–O encounter is counted once, so dimers form at the rate $k_2c^2$. The tetramer rearranges into a donor at rate $\kappa$. It may also capture another oxygen atom, with coefficient $k_5$, and the product is then counted as a donor too. The total exit rate per tetramer is

$$q=\kappa+k_5c .$$

That the first donor forms from four oxygen atoms is an assumption of the model; real thermal donors are a family of species of different size. Clusters are dilute and neutral, and the temperature is fixed. "Initial" means after the small clusters have built up, but before oxygen depletion or donor reversal matters. Until Section 8, $c$ is held constant.

## 3. Why equilibrium gives $N_4\propto c^4$

Take a crystal with $S$ oxygen sites, $\nu_1$ free atoms and $\nu_n$ clusters of size $n$. Let $G_n>0$ be the free energy gained when $n$ separate atoms bind, with the orientations of the cluster included, and set $G_1=0$. Each object is assigned one site, so the number of arrangements is

$$W=\frac{S!}{\left(S-\sum_n\nu_n\right)!\,\prod_n\nu_n!}.$$

The free energy is $\Phi=-\sum_n\nu_nG_n-k_BT\ln W$. With Stirling's formula, $d\ln(\nu!)/d\nu\simeq\ln\nu$, its derivative is

$$
\mu_n=\frac{\partial\Phi}{\partial\nu_n}
=-G_n+k_BT\ln\frac{\nu_n}{S-\sum_m\nu_m}
\simeq-G_n+k_BT\ln\frac{N_n}{N_s}.
$$

Here $N_s$ is the site density, and the last form uses diluteness. Turning $n$ free atoms into one cluster changes $\Phi$ by $\mu_n-n\mu_1$, which must vanish at the minimum:

$$-G_n+k_BT\ln\frac{N_n}{N_s}=n\,k_BT\ln\frac{c}{N_s}.$$

Solving for the equilibrium concentration, marked $e$,

$$N_n^e=K_nc^n,\qquad K_n=N_s^{1-n}e^{G_n/k_BT}.$$

The fourth power is therefore the cost in configurational entropy of bringing four dilute atoms together.

## 4. Formation and dissolution rates

Suppose every contact at distance $R$ leads to capture. In steady diffusion around an absorbing sphere, the inward current $I=4\pi r^2D\,dn/dr$ does not depend on $r$. Integrating $dn=I\,dr/(4\pi Dr^2)$ from $n(R)=0$ to $n(\infty)=n_\infty$ gives

$$n_\infty=\frac{I}{4\pi DR},\qquad I=4\pi RD\,n_\infty .$$

When both partners move, $D$ is the sum of their diffusivities. Hence $k_3=4\pi R(D_2+D_1)$ and $k_4=4\pi R(D_3+D_1)$. For two free atoms the relative diffusivity is $2D_1$, and a factor $1/2$ avoids counting pairs twice, so

$$k_2=\tfrac12\,4\pi R\,(2D_1)=4\pi RD_1 .$$

At equilibrium each reaction balances its reverse:

$$b_2N_2^e=k_2c^2,\qquad b_3N_3^e=k_3cN_2^e,\qquad b_4N_4^e=k_4cN_3^e .$$

Thus $b_2=k_2/K_2$, $b_3=k_3K_2/K_3$ and $b_4=k_4K_3/K_4$.

## 5. The steady rate

Define $x_n=N_n/N_n^e$, the degree to which O$_n$ is equilibrated, and the one-way fluxes

$$F_2=k_2c^2,\quad F_3=k_3cN_2^e,\quad F_4=k_4cN_3^e,\quad F_5=qN_4^e .$$

In steady state no cluster population changes, so each step carries the same net flux $J$. For the first step, $b_2N_2=b_2N_2^ex_2=F_2x_2$. The other steps are treated in the same way:

$$
\begin{aligned}
J&=k_2c^2-b_2N_2=F_2(1-x_2),\\
J&=k_3cN_2-b_3N_3=F_3(x_2-x_3),\\
J&=k_4cN_3-b_4N_4=F_4(x_3-x_4),\\
J&=qN_4=F_5x_4 .
\end{aligned}
$$

Divide each line by its $F_i$ and add. The $x_n$ cancel in pairs and leave 1:

$$\boxed{\frac1J=\frac1{F_2}+\frac1{F_3}+\frac1{F_4}+\frac1{F_5}}$$

The steps act like resistances in series. If $F_5$ is much smaller than the other three fluxes, then $x_4\simeq1$ and $J\simeq F_5$. If also $k_5c\ll\kappa$, then

$$\boxed{J\simeq\kappa K_4c^4}$$

This is the required law. The concentration in it is that of free oxygen.

## 6. The local order, and when it is not four

Two wafers are compared through the local order $m=d\ln J/d\ln c$. Since $\ln J=-\ln\sum_iF_i^{-1}$,

$$
m=\frac{\sum_i m_i/F_i}{\sum_i1/F_i}=J\sum_i\frac{m_i}{F_i},
\qquad m_i=\frac{d\ln F_i}{d\ln c}.
$$

From the definitions, $m_2=2$, $m_3=3$, $m_4=4$ and $m_5=4+k_5c/q$. Because $\sum_iJ/F_i=1$, the fours can be collected:

$$m=4-\frac{2J}{F_2}-\frac{J}{F_3}+\frac{J}{F_5}\,\frac{k_5c}{\kappa+k_5c}.$$

Four cases follow.

- **No dissociation.** Every dimer eventually becomes a donor, so $J=k_2c^2$ and the order is 2.
- **Slow trimer capture.** If $F_4$ is much smaller than the other fluxes, $J\simeq k_4K_3c^4$. The order is again 4, although O$_4$ is far from equilibrium. A measured order of four does not prove that the tetramer is equilibrated.
- **Exit by oxygen capture.** If $\kappa=0$ and the earlier steps are fast, $J\simeq k_5K_4c^5$ and the order is 5.
- **Slow dimer formation.** When $k_5c\ll\kappa$, the formula gives $m\le4-2J/F_2$. This bound, which holds for the chain of single-atom steps, needs the donor rate, $c$, $D_1$ and $R$, but no cluster binding energies.

Dimer coalescence, $\mathrm{O_2+O_2\rightleftharpoons O_4}$, adds a second route. It leaves the equilibrium law unchanged, because $\mu_4=4\mu_1=2\mu_2$ means that this reaction also balances at $N_4=K_4c^4$. Away from equilibrium it can also run backwards, and each O$_4$ then yields two dimers that can grow again. If instead it runs forwards and carries most of the flux, each donor costs two dimers, so $x_2=1-2J/F_2$ and $J\propto x_2^2c^4$, and the order falls below four by about $8J/F_2$ rather than $2J/F_2$. The series formula and the bound above therefore require its net flux to be small compared with $J$.

## 7. How the steady rate is reached

Let $p_n$ be the probability that an O$_n$ cluster becomes a donor before it dissolves into free atoms. Considering its next reaction gives

$$
\begin{aligned}
(b_2+k_3c)p_2&=k_3c\,p_3,\\
(b_3+k_4c)p_3&=b_3p_2+k_4c\,p_4,\\
(b_4+q)p_4&=b_4p_3+q .
\end{aligned}
$$

Multiply the lines by $N_2^e$, $N_3^e$ and $N_4^e$, and use the balance relations of Section 4:

$$F_2p_2=F_3(p_3-p_2)=F_4(p_4-p_3)=F_5(1-p_4).$$

These are the flux equations of Section 5 with $p_n=1-x_n$, where $x_n$ is the steady value. A nearly equilibrated cluster is thus one that will almost certainly dissolve.

Let $D(t)$ be the donor concentration, with $D(0)=0$, and consider $Q=D+\sum_np_nN_n$, the donors present plus those expected from existing clusters. The equations for $p_n$ state that reactions of existing clusters leave $Q$ unchanged on average. New dimers raise it at the rate $k_2c^2p_2=F_2(1-x_2)=J$. Therefore $dQ/dt=J$, and

$$D(t)=Jt+\sum_{n=2}^4p_n\,[N_n(0)-N_n(t)].$$

Once $N_n(t)$ has reached its steady value $N_n$, a crystal that began with free atoms alone has

$$D(t)=J(t-t_\ell),\qquad t_\ell=\frac1J\sum_{n=2}^4p_nN_n .$$

Much earlier, before losses from any cluster matter, successive integration with constant capture coefficients gives

$$
N_2=k_2c^2t,\quad
N_3=\frac{k_2k_3c^3t^2}{2},\quad
N_4=\frac{k_2k_3k_4c^4t^3}{6},
$$

and, for $k_5c\ll\kappa$, $D=k_2k_3k_4\kappa c^4t^4/24$. The very first donors also vary as $c^4$, with no equilibrium involved. If diffusion between free atoms is not yet steady at such times, as in the example of Section 9, the prefactor and the power of time change, but the factor $c^4$ remains. What distinguishes quasi-equilibrium is the linear growth in time with prefactor $\kappa K_4$.

## 8. How the initial stage ends

**Depletion.** Each donor removes four atoms, so $c\simeq c_0-4D$ once the donors hold much more oxygen than O$_2$ to O$_4$ do. For a rate proportional to $c^4$, the relative change to first order is

$$\frac{\delta J}{J}\simeq4\,\frac{\delta c}{c_0}=-\frac{16D}{c_0}.$$

**Reversal.** Suppose donors return to O$_4$ at a small rate $r$. A fraction $p_4$ of them converts again, so the net loss rate is $(1-p_4)rD=x_4rD$. With $D\simeq J(t-t_\ell)$, integration gives a loss $x_4rJ(t-t_\ell)^2/2$. Relative to $D$ this is

$$\frac{x_4r(t-t_\ell)}2 .$$

If conversion lowers the free energy by $\Delta G$, detailed balance gives $\kappa/r=e^{\Delta G/k_BT}$.

## 9. Worked example near 450 °C

At $T=723.15$ K, $k_BT=0.06232$ eV. The inputs are $c=10^{18}$ cm$^{-3}$, $N_s=10^{23}$ cm$^{-3}$, $R=0.5$ nm and $D_1=3\times10^{-19}$ cm$^2$/s, a rough typical value for interstitial oxygen. The remaining values are round model parameters: $D_2=D_3=10^{-14}$ cm$^2$/s, $G_2=0.20$ eV, $G_3=0.85$ eV, $G_4=1.40$ eV and $\kappa=2\times10^{-3}$ s$^{-1}$. The tetramer is immobile, so $k_5=4\pi RD_1$.

The equilibrium constant is

$$K_4=(10^{23})^{-3}e^{1.40/0.06232}\ \mathrm{cm^9}=5.71\times10^{-60}\ \mathrm{cm^9},$$

so $N_4^e=5.71\times10^{12}$ cm$^{-3}$. The quasi-equilibrium rate is

$$\kappa N_4^e=(2\times10^{-3})(5.71\times10^{12})=1.14\times10^{10}\ \mathrm{cm^{-3}\,s^{-1}}.$$

The other fluxes, in cm$^{-3}$ s$^{-1}$, are $F_2=1.89\times10^{11}$, $F_3=1.56\times10^{12}$ and $F_4=5.27\times10^{11}$. The series formula then gives

$$J=1.05\times10^{10}\ \mathrm{cm^{-3}\,s^{-1}}=3.8\times10^{13}\ \mathrm{cm^{-3}\,h^{-1}}.$$

The tetramer is 92% equilibrated. The single-term law overestimates the rate by 9% relative to $J$. The largest part of the departure comes from dimer formation, since $J/F_2=0.056$, against 0.007 for $J/F_3$ and 0.020 for $J/F_4$. The local order is

$$m=4-2(0.0556)-0.0067=3.88,$$

where the $k_5$ term is about $10^{-4}$. At $5\times10^{17}$ cm$^{-3}$ the order is 3.97. Between these two concentrations the rate rises by $1.049\times10^{10}/6.864\times10^8=15.3$, whereas the fourth power predicts 16.

**Changing the last step.** With $\kappa$ a million times larger and all else fixed, the order falls to 2.57, because dimer formation becomes the main bottleneck. If instead O$_4$ diffuses as fast as O$_3$, then $k_5c=6.3\times10^{-3}$ s$^{-1}$ exceeds $\kappa$, and one might expect an order near five. The computed value is 4.16. Oxygen capture supplies only part of the exit flux, and the exit step only part of the total resistance, so capture adds clearly less than one to the order. The larger exit flux also makes dimer formation a greater obstacle. The terms in the order formula are about $-0.37$ from $F_2$, $-0.02$ from $F_3$ and $+0.55$ from oxygen capture. An order near four can thus arise from compensation.

**Time window.** With the steady capture coefficients, the lag from pure free oxygen is 1750 s, or 0.49 h. The capture rate between two free atoms starts above its steady value. It is still twice that value after $R^2/(2\pi D_1)\simeq1300$ s, and the excess then fades slowly, as $t^{-1/2}$. This shortens the lag and raises the donor concentration at 10 h by between 2 and 3%. A start without dimers is also an idealisation for these parameters. A random distribution of oxygen already holds about $(2\pi/3)R^3c^2=2.6\times10^{14}$ cm$^{-3}$ pairs closer than $R$, as many as $N_2^e$, so $G_2=0.20$ eV describes a barely bound dimer. Counted as dimers in the formula of Section 7, these pairs add $p_2N_2(0)=1.5\times10^{13}$ cm$^{-3}$, or 4%, and remove most of the lag. The value 1750 s is thus an upper estimate. With the lag of 1750 s it is

$$D=(1.049\times10^{10})(36000-1750)=3.59\times10^{14}\ \mathrm{cm^{-3}}.$$

Integrating the nonlinear equations, with depletion and dimer coalescence included, gives $3.57\times10^{14}$ cm$^{-3}$.

## 10. Size of the neglected effects

At 10 h, the first-order rule gives a drop in rate of $16D/c_0=0.57\%$. The small clusters then hold half as much oxygen as the donors, and the nonlinear equations give a drop of 0.8%. At 100 h they give 5.8%, close to the rule. The closeness is partly accidental: the rule ignores the oxygen bound in small clusters, which adds to the drop, and also the second-order terms and the local order below four, which reduce it. Oxygen bound in O$_2$ to O$_4$ amounts to 0.07% of $c$, so free and total oxygen are nearly equal here. The one-way coalescence flux is 0.07% of $F_4$, or 3% of $J$. Since $x_2^2<x_4$, the net flux runs backwards, and it is only 0.1% of $J$. Reactions between other mobile clusters, chiefly O$_2$ with O$_3$, are left out. If every such contact gave a donor, they would add about 2% to the rate.

For $r=0.02/(10\ \mathrm h)$, reversal removes 0.9% of the donors in 10 h. This rate corresponds to $\Delta G=k_BT\ln3600=0.51$ eV, so the conversion must release at least about this much free energy for the loss to stay that small.

Donors formed at a constant rate have mean age $t/2$. If they are immobile and capture oxygen with coefficient $k_5$, a fraction $k_5ct/2=0.34\%$ has captured a single free atom by 10 h. Mobile O$_2$ and O$_3$ are scarcer but much faster. If every contact leads to capture, they reach a fraction $4\pi RD_2(N_2+N_3)t/2\simeq3.5\%$ of the donors by 10 h. By 100 h about 30% of the donors would have grown, and the extra loss of oxygen and small clusters would raise the drop in rate to about 10%. The model is therefore best kept to the first tens of hours.

Each donor can release two electrons. With no other doping, neutrality requires $n-p=2D$. Writing $n=n_ie^u$ and $p=n_ie^{-u}$ gives $2n_i\sinh u=2D$, so the Fermi level shifts by $k_BT\,\mathrm{arsinh}(D/n_i)$. A rough gap of 1.0 eV and density-of-states masses of 1.1 electron masses give $n_i=3.5\times10^{16}$ cm$^{-3}$ and a shift of 0.6 meV, about 1% of $k_BT$. Charging by the donors themselves therefore hardly moves the Fermi level in the first 10 h. Doping can move it much more: $10^{17}$ cm$^{-3}$ of ordinary dopants shifts it by about $k_BT$, and rates measured in lightly doped material may then no longer apply.

## 11. Comparison with real wafers

Czochralski silicon typically contains several $10^{17}$ to about $10^{18}$ cm$^{-3}$ of interstitial oxygen, so the example lies at the oxygen-rich end. Its rate is an illustration and not a prediction, since the binding energies and $\kappa$ are model parameters. The near-fourth-power order of the example depends on these choices too. Suppose a wafer with the same $c$, $D_1$ and $R$ formed $3\times10^{15}$ cm$^{-3}$ donors at a constant rate in 10 h. Then $J/F_2$ would be 0.44, and the bound of Section 6 would limit the order to about 3.1. The measured donor rate should therefore be put into that bound before the fourth power is used. Real wafers also break the assumption of a start from free atoms, because cooling after crystal growth leaves clusters behind. If these were present at their steady concentrations, the lag would vanish and the 10 h donor concentration would rise by $Jt_\ell=1.8\times10^{13}$ cm$^{-3}$, or 5%. A larger stock would add more, according to the formula for $D(t)$ in Section 7. Carbon and hydrogen can also alter donor formation; their effect is not estimated here.

For scaling between wafers at a fixed temperature, the fourth power is a sound choice when $2J/F_2$ and $J/F_3$ are small compared with the accuracy wanted in the order, oxygen capture by the tetramer is slow compared with $\kappa$, the net flux of dimer coalescence is small compared with $J$, and the wafers have similar thermal histories, doping, and carbon and hydrogen contents. If dimer formation takes up a noticeable share of the total resistance, the series formula should replace the single term, provided the net flux of dimer coalescence is small. The main computed values are in the numerical output below.

## Computed values

```
Temperature: 723.15 K; kT: 0.06232 eV
Oxygen site density: 1.0e+23 cm^-3
Capture radius: 0.5 nm
Diffusivity O, O2, O3: 3.0e-19, 1.0e-14, 1.0e-14 cm^2/s
Binding free energy O2, O3, O4: 0.20, 0.85, 1.40 eV
Conversion rate kappa: 2.0e-03 1/s
Free oxygen c: 1.0e+18 cm^-3
k2, k3, k4: 1.885e-25, 6.283e-21, 6.283e-21 cm^3/s
k5 (O4 immobile): 1.885e-25 cm^3/s
b2, b3, b4: 7.611e-04, 1.854e-02, 9.229e-02 1/s
K2: 2.477e-22 cm^3; K3: 8.391e-41 cm^6; K4: 5.713e-60 cm^9
Equilibrium N2, N3, N4: 2.477e+14, 8.391e+13, 5.713e+12 cm^-3
Fluxes F2, F3: 1.885e+11, 1.556e+12 cm^-3/s
Fluxes F4, F5: 5.272e+11, 1.143e+10 cm^-3/s
Quasi-equilibrium rate kappa K4 c^4: 1.143e+10 cm^-3/s
Full steady rate J: 1.049e+10 cm^-3/s = 3.775e+13 cm^-3/h
J/F2, J/F3, J/F4: 0.0556, 0.0067, 0.0199
x2, x3, x4: 0.9444, 0.9376, 0.9177
c (cm^-3), J (cm^-3/s), J/(kappa K4 c^4), local order:
  5.00e+17  6.864e+08  0.9611  3.967
  7.50e+17  3.407e+09  0.9423  3.931
  1.00e+18  1.049e+10  0.9178  3.882
Mean order, 5e17 to 1e18 cm^-3, steady formula: 3.933
Same from nonlinear equations at 10 h: 3.925
Order without dissociation: 2.000
Order with kappa a million times larger: 2.566
Order with exit only by O4+O: 5.000
Order if O4 is as mobile as O3: 4.165
Order of the first donors at 0.3 s: 4.000
Lag from pure monomers: 1750 s = 0.486 h
Donors after 10 h, J(t-lag): 3.592e+14 cm^-3
Donors after 10 h, nonlinear equations: 3.573e+14 cm^-3
Depletion of rate at 10 h, 16D/c: 0.57 %
Rate drop at 100 h, computed: 5.78 %
Rate drop at 100 h, 16D/c: 5.83 %
Oxygen bound in O2, O3, O4: 0.072 % of c
Dimer coalescence flux / F4: 0.065 %
Donors capturing another O in 10 h: 0.34 %
Donor loss by reversal at r = 0.02/(10 h): 0.88 %
Conversion free energy for that r: 0.510 eV
Rough gap: 1.0 eV; rough DOS mass: 1.1 m_e
Intrinsic carrier density: 3.55e+16 cm^-3
Fermi-level shift by donors at 10 h: 0.63 meV
Lattice-sum N4 / mass-action N4, large size: 1.0003
```
